**Q:** The displacement of an atom is a Hermitian operator. You want to describe the crystal by complex normal coordinates, which are not Hermitian. Before I object, what exactly is the system?

**A:** A crystal of $N$ cells with periodic boundary conditions. The label $l$ denotes the cell at lattice vector $R_l$, and $s$ denotes an atom in the cell together with a Cartesian direction, so $s$ takes $n$ values. The mass $M_s$ is that of the atom in $s$. To second order in the displacements $u_{ls}$ from equilibrium,

$$H=\sum_{ls}\frac{p_{ls}^2}{2M_s}+\frac12\sum_{ls,l't}\Phi_{ls,l't}\,u_{ls}u_{l't},\qquad [u_{ls},p_{l't}]=i\hbar\,\delta_{ll'}\delta_{st}.$$

All $u$ commute with one another, and so do all $p$. The force constants $\Phi$ are real and symmetric, and depend on the cells only through $R_{l'}-R_l$. I assume that no displacement pattern lowers the energy, and that the only patterns costing no energy are uniform translations. Anharmonic terms are left out.

**Q:** Lattice symmetry suggests plane waves. What fixes their polarization?

**A:** The dynamical matrix,

$$D_{st}(q)=\frac{1}{\sqrt{M_sM_t}}\sum_l\Phi_{0s,lt}\,e^{iq\cdot R_l}.$$

The boundary conditions allow $N$ wave vectors $q$, counted modulo reciprocal lattice vectors $G$. The phases contain cell positions, not atomic positions, so $D(q+G)=D(q)$.

This matrix is Hermitian. By the symmetry of $\Phi$ and then its translation invariance, $\Phi_{0t,ls}=\Phi_{ls,0t}=\Phi_{0s,(-l)t}$, where $-l$ is the cell at $-R_l$. Therefore

$$D_{ts}(q)^*=\frac{1}{\sqrt{M_sM_t}}\sum_l\Phi_{0s,(-l)t}\,e^{-iq\cdot R_l}=D_{st}(q).$$

It has real eigenvalues, which stability makes non-negative, and orthonormal eigenvectors:

$$\sum_tD_{st}(q)e_{t\nu}(q)=\omega_{q\nu}^2e_{s\nu}(q),$$

$$\sum_se_{s\nu}^*e_{s\nu'}=\delta_{\nu\nu'},\qquad \sum_\nu e_{s\nu}e_{t\nu}^*=\delta_{st}.$$

**Q:** An eigenvector has an arbitrary phase. What entitles you to demand $e(-q)=e(q)^*$?

**A:** Since $\Phi$ is real, $D(-q)=D(q)^*$. Conjugating the eigenvalue equation gives

$$\sum_tD_{st}(-q)\,e_{t\nu}(q)^*=\omega_{q\nu}^2\,e_{s\nu}(q)^*.$$

So $e_\nu(q)^*$ is an eigenvector at $-q$ with the same frequency. I choose the eigenvectors at one member of each pair and define those at the other by conjugation:

$$e_{s\nu}(-q)=e_{s\nu}(q)^*,\qquad \omega_{-q\nu}=\omega_{q\nu}.$$

Degeneracy causes no trouble, because the conjugate of an orthonormal set is orthonormal. If $-q$ and $q$ differ by a reciprocal vector, as at $q=0$ and at certain zone-boundary points, they are the same wave vector. There $D$ is both equal to its conjugate and Hermitian, hence real symmetric, and its eigenvectors can be chosen real.

**Q:** Then define the coordinates, and show that nothing is lost.

**A:** I project displacements and momenta on the waves:

$$Q_{q\nu}=\frac1{\sqrt N}\sum_{ls}\sqrt{M_s}\,e_{s\nu}^*(q)e^{-iq\cdot R_l}u_{ls},$$

$$P_{q\nu}=\frac1{\sqrt N}\sum_{ls}\frac{1}{\sqrt{M_s}}\,e_{s\nu}^*(q)e^{-iq\cdot R_l}p_{ls}.$$

Completeness of the polarizations and $N^{-1}\sum_qe^{iq\cdot(R_l-R_{l'})}=\delta_{ll'}$ give the inverse relations

$$u_{ls}=\sum_{q\nu}\frac{e_{s\nu}(q)e^{iq\cdot R_l}}{\sqrt{NM_s}}Q_{q\nu},\qquad p_{ls}=\sum_{q\nu}\sqrt{\frac{M_s}{N}}\,e_{s\nu}(q)e^{iq\cdot R_l}P_{q\nu}.$$

The conjugation rule now does its work. Replacing $q$ by $-q$ in the definition,

$$Q_{-q\nu}=\frac1{\sqrt N}\sum_{ls}\sqrt{M_s}\,e_{s\nu}(q)e^{iq\cdot R_l}u_{ls}=Q_{q\nu}^\dagger,$$

because $u_{ls}$ is Hermitian. In the same way $P_{-q\nu}=P_{q\nu}^\dagger$.

**Q:** Here is my objection. A complex coordinate contains two real ones. With $nN$ complex coordinates you have twice as many degrees of freedom as the crystal.

**A:** The relation $Q_{-q}=Q_q^\dagger$ removes the excess. For a distinct pair $q,-q$ in one branch, write

$$Q_q=\frac{x+iy}{\sqrt2},\qquad Q_{-q}=\frac{x-iy}{\sqrt2},$$

with $x$ and $y$ Hermitian. Two labels carry two Hermitian coordinates. At a self-conjugate $q$, $Q_q$ is itself Hermitian, and one label carries one. The total is $nN$.

**Q:** Which momentum is conjugate to $Q_q$? I would guess $P_q$.

**A:** Let the commutator decide. Inserting the definitions, with $P^\dagger$ containing the conjugate coefficients,

$$[Q_{q\nu},P_{q'\nu'}^\dagger]=\frac1N\sum_{ls,l't}\sqrt{\frac{M_s}{M_t}}\,e_{s\nu}^*(q)e_{t\nu'}(q')e^{-iq\cdot R_l+iq'\cdot R_{l'}}\,[u_{ls},p_{l't}].$$

The canonical commutator sets $l'=l$ and $t=s$, and the masses cancel:

$$[Q_{q\nu},P_{q'\nu'}^\dagger]=i\hbar\sum_se_{s\nu}^*(q)e_{s\nu'}(q')\,\frac1N\sum_le^{i(q'-q)\cdot R_l}=i\hbar\,\delta_{qq'}\delta_{\nu\nu'}.$$

The cell sum forces $q'=q$, after which orthonormality applies. Since $P_{q'}^\dagger=P_{-q'}$, this also reads

$$[Q_{q\nu},P_{q'\nu'}]=i\hbar\,\delta_{q',-q}\,\delta_{\nu\nu'}.$$

The conjugate partner of $Q_q$ is therefore $P_{-q}$. For a distinct pair, $Q_q$ and $P_q$ commute.

**Q:** Does the Hamiltonian separate in these variables?

**A:** Yes. In the kinetic energy I write $p_{ls}^2=p_{ls}^\dagger p_{ls}$ and insert the expansion of $p$:

$$\sum_{ls}\frac{p_{ls}^\dagger p_{ls}}{2M_s}=\frac12\sum_{q\nu,q'\nu'}P_{q'\nu'}^\dagger P_{q\nu}\sum_se_{s\nu'}^*(q')e_{s\nu}(q)\,\frac1N\sum_le^{i(q-q')\cdot R_l}=\frac12\sum_{q\nu}P_{q\nu}^\dagger P_{q\nu}.$$

For the potential energy, first apply $\Phi$ to the expansion of $u$. Translation invariance lets me take out $e^{iq\cdot R_l}$, and the remaining cell sum is $\sqrt{M_sM_t}\,D_{st}$:

$$\sum_{l't}\Phi_{ls,l't}u_{l't}=\sum_{q\nu}\sqrt{\frac{M_s}{N}}\,e^{iq\cdot R_l}\sum_tD_{st}(q)e_{t\nu}(q)\,Q_{q\nu}=\sum_{q\nu}\sqrt{\frac{M_s}{N}}\,\omega_{q\nu}^2e_{s\nu}(q)e^{iq\cdot R_l}Q_{q\nu}.$$

Multiplying by $\tfrac12u_{ls}^\dagger$ and summing over $l,s$ produces the same orthogonality sums as before. Hence

$$H=\frac12\sum_{q\nu}\left(P_{q\nu}^\dagger P_{q\nu}+\omega_{q\nu}^2Q_{q\nu}^\dagger Q_{q\nu}\right).$$

The terms at $q$ and $-q$ are equal. Together they give $P_q^\dagger P_q+\omega^2Q_q^\dagger Q_q$, which is $\tfrac12(p_x^2+p_y^2)+\tfrac12\omega^2(x^2+y^2)$ with $P_q=(p_x+ip_y)/\sqrt2$. These are two ordinary oscillators of equal frequency.

**Q:** For an ordinary oscillator, the lowering operator combines a coordinate with its conjugate momentum. By your own result, that should mean $Q_q$ with $P_{-q}$.

**A:** A lowering operator must evolve with the single factor $e^{-i\omega t}$, so I look at the equations of motion. From $\dot u_{ls}=p_{ls}/M_s$ and the definitions, $\dot Q_{q\nu}=P_{q\nu}$. From $\dot p_{ls}=-\sum\Phi u$ and the sum just evaluated, $\dot P_{q\nu}=-\omega_{q\nu}^2Q_{q\nu}$. The time derivative links equal wave vectors. For $\omega_{q\nu}>0$ I therefore define

$$a_{q\nu}=\frac{\omega_{q\nu}Q_{q\nu}+iP_{q\nu}}{\sqrt{2\hbar\omega_{q\nu}}},\qquad a_{q\nu}^\dagger=\frac{\omega_{q\nu}Q_{q\nu}^\dagger-iP_{q\nu}^\dagger}{\sqrt{2\hbar\omega_{q\nu}}}.$$

Then

$$\dot a_{q\nu}=\frac{\omega P_{q\nu}-i\omega^2Q_{q\nu}}{\sqrt{2\hbar\omega}}=-i\omega_{q\nu}a_{q\nu}.$$

The Heisenberg equation $i\hbar\dot a=[a,H]$ turns this into $[a_{q\nu},H]=\hbar\omega_{q\nu}a_{q\nu}$. Acting on an energy eigenstate, $a_{q\nu}$ lowers the energy by $\hbar\omega_{q\nu}$ or gives zero.

**Q:** But if $Q_q$ and $P_q$ commute, how can $[a_q,a_q^\dagger]$ be different from zero?

**A:** Because $a_q^\dagger$ contains $P_q^\dagger$, which does not commute with $Q_q$. Write $\omega=\omega_{q\nu}$ and $\omega'=\omega_{q'\nu'}$. The $QQ$ and $PP$ terms vanish, leaving

$$[a_{q\nu},a_{q'\nu'}^\dagger]=\frac{-i\omega[Q_{q\nu},P_{q'\nu'}^\dagger]+i\omega'[P_{q\nu},Q_{q'\nu'}^\dagger]}{2\hbar\sqrt{\omega\omega'}}.$$

The first commutator is $i\hbar\delta_{qq'}\delta_{\nu\nu'}$. The second follows from its adjoint, using $[A,B]^\dagger=[B^\dagger,A^\dagger]$:

$$[P_{q\nu},Q_{q'\nu'}^\dagger]=[Q_{q'\nu'},P_{q\nu}^\dagger]^\dagger=-i\hbar\,\delta_{qq'}\delta_{\nu\nu'}.$$

Each term contributes $\hbar\omega$ to the numerator, so

$$[a_{q\nu},a_{q'\nu'}^\dagger]=\frac{\hbar\omega+\hbar\omega}{2\hbar\omega}\,\delta_{qq'}\delta_{\nu\nu'}=\delta_{qq'}\delta_{\nu\nu'}.$$

**Q:** The danger then moves to $[a_q,a_{-q}]$, since $Q_q$ and $P_{-q}$ do not commute.

**A:** That is the one case to check. In general,

$$[a_{q\nu},a_{q'\nu'}]=\frac{i\omega[Q_{q\nu},P_{q'\nu'}]+i\omega'[P_{q\nu},Q_{q'\nu'}]}{2\hbar\sqrt{\omega\omega'}}.$$

The two commutators are $i\hbar$ and $-i\hbar$, each times $\delta_{q',-q}\delta_{\nu\nu'}$. Thus

$$[a_{q\nu},a_{q'\nu'}]=\frac{-\omega+\omega'}{2\sqrt{\omega\omega'}}\,\delta_{q',-q}\delta_{\nu\nu'}=0,$$

because $\omega_{-q\nu}=\omega_{q\nu}$. The adjoint relation gives $[a^\dagger,a^\dagger]=0$. Phonons at $q$ and $-q$ are independent bosons, although their normal coordinates are adjoints of each other.

**Q:** Now recover the displacement. Why should an annihilation operator at $q$ appear with a creation operator at $-q$?

**A:** Apply the definition of $a^\dagger$ at $-q$, and use $Q_{-q}^\dagger=Q_q$ and $P_{-q}^\dagger=P_q$:

$$a_{-q\nu}^\dagger=\frac{\omega Q_{q\nu}-iP_{q\nu}}{\sqrt{2\hbar\omega}}.$$

Adding this to $a_{q\nu}$ removes $P$, and subtracting it removes $Q$:

$$Q_{q\nu}=\sqrt{\frac{\hbar}{2\omega_{q\nu}}}\,(a_{q\nu}+a_{-q\nu}^\dagger),\qquad P_{q\nu}=-i\sqrt{\frac{\hbar\omega_{q\nu}}2}\,(a_{q\nu}-a_{-q\nu}^\dagger).$$

Physically, both operators in $Q_q$ belong to the same spatial wave $e^{iq\cdot R_l}$. They differ in time dependence, $e^{-i\omega t}$ for $a_q$ and $e^{+i\omega t}$ for $a_{-q}^\dagger$, so for a distinct pair $q,-q$ they describe waves running in opposite directions. At a self-conjugate $q$ the factor $e^{iq\cdot R_l}$ is real and the pattern is a standing one.

**Q:** You divide by $\sqrt\omega$. What about the acoustic modes at $q=0$?

**A:** They have no ladder operators and must be kept apart. A uniform translation along direction $\alpha$ has $e_s=\sqrt{M_s/M_c}$ for the components $s$ along $\alpha$ and zero otherwise, where $M_c$ is the mass of one cell. With $M_{\rm tot}=NM_c$ and centre of mass $X_\alpha$,

$$Q_{0\alpha}=\frac1{\sqrt{NM_c}}\sum_{l,s\parallel\alpha}M_su_{ls}=\sqrt{M_{\rm tot}}\,X_\alpha,\qquad P_{0\alpha}=\frac{1}{\sqrt{NM_c}}\sum_{l,s\parallel\alpha}p_{ls}=\frac{P_{{\rm tot},\alpha}}{\sqrt{M_{\rm tot}}}.$$

Their part of $u_{ls}$ is $Q_{0\alpha}/\sqrt{NM_c}=X_\alpha$, and their energy is $P_{\rm tot}^2/(2M_{\rm tot})$. This is a free particle. With a prime on sums that omit these modes, and $X_s$ the component of $X$ along the direction in $s$,

$$u_{ls}=X_s+\sum_{q\nu}{}^{'}\sqrt{\frac{\hbar}{2NM_s\omega_{q\nu}}}\;e_{s\nu}(q)\,e^{iq\cdot R_l}\left(a_{q\nu}+a_{-q\nu}^\dagger\right).$$

If a mode had $\omega^2<0$, the construction would fail for a different reason: the potential would have no minimum along that coordinate, and there would be no ladder of bound levels.

**Q:** Is that sum Hermitian? Its individual terms are not.

**A:** The terms exchange places. Let $S_{ls,q\nu}$ denote the coefficient in front of the bracket. The conjugation rule gives $S_{ls,q\nu}^*=S_{ls,-q\nu}$, so

$$\left[S_{ls,q\nu}(a_{q\nu}+a_{-q\nu}^\dagger)\right]^\dagger=S_{ls,-q\nu}(a_{-q\nu}+a_{q\nu}^\dagger).$$

This is the term at $-q$. The complete sum is unchanged by taking the adjoint.

**Q:** And the energy? I expect unwanted products such as $a_{-q}a_q$.

**A:** They cancel between the kinetic and potential parts. For each mode with $\omega>0$,

$$P_q^\dagger P_q=\frac{\hbar\omega}2(a_q^\dagger-a_{-q})(a_q-a_{-q}^\dagger),$$

$$\omega^2Q_q^\dagger Q_q=\frac{\hbar\omega}2(a_q^\dagger+a_{-q})(a_q+a_{-q}^\dagger).$$

In the sum, $a_q^\dagger a_{-q}^\dagger$ and $a_{-q}a_q$ occur with opposite signs. What remains is $\hbar\omega(a_q^\dagger a_q+a_{-q}a_{-q}^\dagger)$. Taking the factor $\tfrac12$ in $H$ and renaming $-q$ as $q$ in the second term,

$$H=\frac{P_{\rm tot}^2}{2M_{\rm tot}}+\sum_{q\nu}{}^{'}\frac{\hbar\omega_{q\nu}}2\left(a_{q\nu}^\dagger a_{q\nu}+a_{q\nu}a_{q\nu}^\dagger\right)=\frac{P_{\rm tot}^2}{2M_{\rm tot}}+\sum_{q\nu}{}^{'}\hbar\omega_{q\nu}\left(a_{q\nu}^\dagger a_{q\nu}+\frac12\right).$$

The last step uses $aa^\dagger=a^\dagger a+1$, which supplies the zero-point energy.

**Q:** Suppose a computer returns eigenvectors with unrelated phases at $q$ and $-q$. Would the commutators of $a$ and $a^\dagger$ warn me?

**A:** No. Let $e_\nu(-q)=e^{i\theta}e_\nu(q)^*$. Then $Q_{-q}=e^{-i\theta}Q_q^\dagger$ and $P_{-q}=e^{-i\theta}P_q^\dagger$. The derivation of $[a,a^\dagger]$ used only orthonormality, so it stands. In $[a_q,a_{-q}]$ both contributions acquire the same factor $e^{-i\theta}$, since now $[Q_q,P_{-q}]=i\hbar e^{-i\theta}$ and $[P_q,Q_{-q}]=-i\hbar e^{-i\theta}$, and they still cancel. The displacement expansion, however, changes:

$$a_q+a_{-q}^\dagger=\frac{(1+e^{i\theta})\,\omega Q_q+i(1-e^{i\theta})P_q}{\sqrt{2\hbar\omega}}.$$

For $\theta=\pi$, a mere sign error, this equals $i\sqrt{2/(\hbar\omega)}\,P_q$. The supposed displacement has become a momentum.

**Q:** Is there a form that does not depend on this choice?

**A:** Yes. Start from the correct expansion and rename $q\to-q$ in its creation part. Since $S_{ls,-q\nu}=S_{ls,q\nu}^*$,

$$u_{ls}=X_s+\sum_{q\nu}{}^{'}\left(S_{ls,q\nu}\,a_{q\nu}+S_{ls,q\nu}^*\,a_{q\nu}^\dagger\right).$$

If $e_\nu(q)$ is multiplied by $e^{i\chi}$, then $S$ gains $e^{i\chi}$ and $a$ gains $e^{-i\chi}$. Each product is unchanged, so this form holds for any phases.

It also gives the correlations in the vibrational ground state, where $a_{q\nu}|0\rangle=0$. Of the four products of ladder operators, only $\langle a_{q\nu}a_{q'\nu'}^\dagger\rangle=\delta_{qq'}\delta_{\nu\nu'}$ survives:

$$\langle(u_{ls}-X_s)(u_{l't}-X_t)\rangle=\sum_{q\nu}{}^{'}S_{ls,q\nu}S_{l't,q\nu}^*.$$

**Q:** Show me numbers, with an eigenvector that is really complex.

**A:** Take a ring of four cells of length $a$, with two atoms per cell moving along the ring. I use Rydberg atomic units, where $\hbar=1$ and the mass unit is $2m_e$. The model parameters are $M_1=20000$, $M_2=40000$, a spring $K_1=0.10$ Ry/bohr² inside each cell and $K_2=0.05$ Ry/bohr² between cells. The wave vectors are $qa=0,\pm\pi/2,\pi$. Atom 1 is joined to atom 2 of its own cell by $K_1$ and to atom 2 of the preceding cell by $K_2$, so

$$D_{12}=-\frac{K_1+K_2e^{-iqa}}{\sqrt{M_1M_2}}.$$

At $qa=\pi/2$, in mRy², $D_{11}=(K_1+K_2)/M_1=7.50$, $D_{22}=(K_1+K_2)/M_2=3.75$ and $D_{12}=-3.5355+1.7678i$. With $|D_{12}|^2=15.625$,

$$\omega^2=\frac{11.25\pm\sqrt{3.75^2+4(15.625)}}2=\frac{11.25\pm8.75}2,$$

which gives $1.25$ and $10.00$ mRy², or $\hbar\omega=1.118$ and $3.162$ mRy. The lower eigenvector is $(0.5345,\;0.7559+0.3780i)$. At $qa=-\pi/2$ I take its conjugate, $(0.5345,\;0.7559-0.3780i)$.

**Q:** How far do the atoms move in the ground state?

**A:** The lower mode at $qa=\pi/2$ contributes to atom 1

$$|S|^2=\frac{0.5345^2}{2\cdot4\cdot20000\cdot1.118\times10^{-3}}=1.597\times10^{-3}\ \text{bohr}^2.$$

Adding the seven vibrational modes, in units of $10^{-3}$ bohr²,

$$1.242+2(1.597+1.412)+0.488+1.885=9.633.$$

The terms are the upper mode at $q=0$, the two modes at each of $\pm\pi/2$, and the two at $\pi$. The root-mean-square displacement of atom 1 from the centre-of-mass motion is 0.0981 bohr (5.19 pm). For the heavier atom 2 it is 0.0810 bohr. The zero-point energy, in mRy, is

$$\tfrac12\left[3.354+2(1.118+3.162)+1.746+2.864\right]=8.262,$$

or 112.4 meV for the whole ring.

**Q:** Would a longer ring give nearly the same displacement?

**A:** No. For small $q$ the lower branch has $\omega\propto|q|$: the determinant of $D$ is $2K_1K_2(1-\cos qa)/(M_1M_2)\propto q^2$, while its trace stays finite. The sum $N^{-1}\sum_q1/\omega_q$ then behaves as $\int dq/|q|$ cut off at $|q|\sim2\pi/(Na)$, and grows as $\ln N$. The displacements quoted belong to four cells.

**Q:** And what does the sign error do here?

**A:** Look at the coefficient of $u_{01}$ in its own expansion, with $X$ removed. It should be $1-M_1/M_{\rm tot}=1-20000/240000=0.9167$, and the correct convention reproduces it. By completeness, each $q$ supplies $N^{-1}\sum_\nu|e_{1\nu}|^2=1/4$ before $X$ is removed. With the wrong sign at $-\pi/2$, both members of the pair turn into momenta and their share of $1/2$ disappears. The coefficient drops to 0.4167, while the commutators of $a$ and $a^\dagger$ remain correct. The numerical check also covers a random three-dimensional crystal with arbitrary eigenvector phases.

## What the check program prints

The listing of the program is left out; the values it computed are these.

```
General test crystal: cells 12, atoms per cell 2, hbar 0.7
  largest phonon commutator error: 1.8e-15
Ring: 4 cells, 2 atoms per cell, hbar = 1
M1 = 20000, M2 = 40000 (unit 2 m_e)
K1 (inside cell) = 0.10, K2 (between cells) = 0.05 Ry/bohr^2
Dynamical matrix at qa = pi/2, in mRy^2:
  D11 = 7.5000, D22 = 3.7500
  D12 = -3.5355 +1.7678 i
hbar*omega in mRy (lower, upper branch):
  qa = 0    : 0.0000, 3.3541
  qa = pi/2 : 1.1180, 3.1623
  qa = pi   : 1.7459, 2.8639
  qa = -pi/2: 1.1180, 3.1623
Polarization vectors (atom 1; atom 2), dimensionless:
  qa = pi/2  lower: 0.5345; 0.7559 +0.3780 i
  qa = pi/2  upper: 0.8452; -0.4781 -0.2390 i
  qa = -pi/2 lower: 0.5345; 0.7559 -0.3780 i
  qa = -pi/2 upper: 0.8452; -0.4781 +0.2390 i
  qa = pi    lower: 0.3690; 0.9294 +0.0000 i
  qa = pi    upper: 0.9294; -0.3690 +0.0000 i
Mode contributions to <(u-X)^2> in 1e-3 bohr^2 (atom 1, atom 2):
  qa = 0     upper: 1.2423, 0.3106
  qa = pi/2  lower: 1.5972, 1.9965
  qa = pi/2  upper: 1.4117, 0.2823
  qa = pi    lower: 0.4876, 1.5462
  qa = pi    upper: 1.8851, 0.1486
  qa = -pi/2 lower: 1.5972, 1.9965
  qa = -pi/2 upper: 1.4117, 0.2823
Atom 1: <(u-X)^2> = 9.6328 1e-3 bohr^2
  rms = 0.09815 bohr = 5.194 pm
Atom 2: <(u-X)^2> = 6.5630 1e-3 bohr^2
  rms = 0.08101 bohr = 4.287 pm
Zero-point energy of ring = 8.2622 mRy = 112.41 meV
Coefficient of u(cell 0, atom 1) in its own expansion:
  with e(-q) = e(q)*: 0.916667
  expected 1 - M1/M_total: 0.916667
  with wrong sign at -q: 0.416667
Largest phonon commutator error, ring: 4.4e-16
no test failed
```
